# Capture by an Inverse-Power Attraction and J-Resolved Variational Theory: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: for V(R) = -C/R^n, n > 2, classical capture gives
#   sigma(E) = pi * n/(n-2) * ((n-2)C/(2E))^(2/n)
#   k(T) = pi * vbar * n/(n-2) * ((n-2)C/(2kT))^(2/n) * Gamma(2-2/n)
# and microcanonical variational theory resolved in J gives the same rate.
# E: collision energy, b: impact parameter, J: orbital angular momentum,
# kT: thermal energy, vbar: mean relative speed, mass: reduced mass.
# Rydberg units: hbar = 1, electron mass = 1/2, energy in Ry, length in a0.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import gamma

RY = sc.physical_constants["Rydberg constant times hc in J"][0]
A0 = sc.physical_constants["Bohr radius"][0]
KB = sc.k / RY
RATE_CM3 = A0**3 * RY / sc.hbar * 1e6
MASS_ME = 10000.0
MASS = MASS_ME / 2.0
TEMP = 300.0


def barrier_radius(n, c, energy):
    return ((n - 2) * c / (2 * energy)) ** (1 / n)


def b_max(n, c, energy):
    return np.sqrt(n / (n - 2)) * barrier_radius(n, c, energy)


def mean_speed(kt):
    return np.sqrt(8 * kt / (np.pi * MASS))


def capture_rate(n, c, kt):
    return (np.pi * mean_speed(kt) * b_max(n, c, kt) ** 2
            * gamma(2 - 2 / n))


def is_captured(n, b):
    """Cartesian trajectory with E = C = mass = 1, started at radius 8."""
    start = 8.0
    v_t = b * np.sqrt(2.0) / start
    v_r = -np.sqrt(2 * (1 + start**(-n)) - v_t**2)

    def motion(t, s):
        r = np.hypot(s[0], s[1])
        f = -n * r ** (-n - 2)
        return [s[2], s[3], f * s[0], f * s[1]]

    def inside(t, s):
        return np.hypot(s[0], s[1]) - 0.3

    def outside(t, s):
        return np.hypot(s[0], s[1]) - 8.5

    inside.terminal = True
    inside.direction = -1
    outside.terminal = True
    outside.direction = 1
    sol = solve_ivp(motion, (0, 200), [start, 0, v_r, v_t],
                    method="DOP853", rtol=1e-9, atol=1e-11,
                    events=(inside, outside))
    assert sol.status == 1, "trajectory neither captured nor reflected"
    return len(sol.t_events[0]) > 0


def barrier_heights(n, c, j_top):
    """Highest point of the effective potential, found numerically."""
    log_r = np.linspace(-1, 13, 1401)
    heights = [0.0]            # J = 0: the supremum is the asymptote
    for j in range(1, j_top + 1):
        a = j * (j + 1) / (2 * MASS)

        def negative(x):
            return -(a * np.exp(-2 * x) - c * np.exp(-n * x))

        i = int(np.argmin(negative(log_r)))
        assert 0 < i < len(log_r) - 1
        best = minimize_scalar(negative, method="bounded",
                               bounds=(log_r[i - 1], log_r[i + 1]),
                               options={"xatol": 1e-9})
        heights.append(-best.fun)
    return np.array(heights)


def flux_prefactor(kt):
    q_trans = (MASS * kt / (2 * np.pi)) ** 1.5
    return kt / (2 * np.pi * q_trans)


def j_sum_rate(heights, kt):
    j = np.arange(len(heights))
    return flux_prefactor(kt) * np.sum((2*j + 1) * np.exp(-heights / kt))


kt = KB * TEMP
print(f"reduced mass = {MASS_ME:.0f} electron masses")
print(f"kT at {TEMP:.0f} K = {kt:.6e} Ry")
print(f"rate unit a0^3 Ry/hbar = {RATE_CM3:.5e} cm^3/s")

# Critical impact parameter from trajectories alone
for n in (2.5, 3.0, 4.0, 6.0):
    low, high = 0.5, 3.0
    assert is_captured(n, low) and not is_captured(n, high)
    for _ in range(16):
        mid = 0.5 * (low + high)
        if is_captured(n, mid):
            low = mid
        else:
            high = mid
    found, formula = 0.5 * (low + high), b_max(n, 1.0, 1.0)
    assert abs(found / formula - 1) < 2e-4
    print(f"n={n}: b_max/(C/E)^(1/n), trajectories {found:.4f}, "
          f"formula {formula:.4f}")

for n, c in ((3, 1.0), (4, 10.0), (6, 100.0)):
    print(f"--- n = {n}, C = {c:.0f} Ry a0^{n}")
    b = b_max(n, c, kt)
    heights = barrier_heights(n, c, 300)

    # Largest captured J at E = kT
    j_last = int(np.max(np.nonzero(heights < kt)[0]))
    lambda2 = 2 * MASS * kt * b**2
    assert j_last * (j_last + 1) <= lambda2 < (j_last+1) * (j_last+2)

    # Maxwell average of speed times cross section
    v0 = np.sqrt(2 * kt / MASS)

    def integrand(u):
        energy = kt * u * u
        sigma = np.pi * b_max(n, c, energy) ** 2
        return v0 * u * sigma * 4 / np.sqrt(np.pi) * u*u * np.exp(-u*u)

    k_formula = capture_rate(n, c, kt)
    k_maxwell = quad(integrand, 0, 10, epsabs=0, epsrel=1e-9)[0]
    assert abs(k_maxwell / k_formula - 1) < 1e-6

    # J-resolved variational rate; tolerance covers integer J
    k_sum = j_sum_rate(heights, kt)
    assert abs(k_sum / k_formula - 1) < 1e-3
    slope = np.log(j_sum_rate(heights, KB * 800)
                   / j_sum_rate(heights, KB * 200)) / np.log(4.0)
    assert abs(slope - (0.5 - 2 / n)) < 1e-3
    cold = j_sum_rate(heights, KB) / capture_rate(n, c, KB) - 1

    # Minimize before or after summing over J, at fixed E = kT.
    # A heavy mass makes J nearly continuous.
    heavy = 5e7
    j = np.arange(8001)
    radii = np.geomspace(2, 60, 600)
    reach = 2 * heavy * radii**2 * (kt + c / radii**n)
    is_open = (j * (j + 1.0))[:, None] < reach[None, :]
    resolved = np.sum((2 * j + 1) * is_open.all(axis=1))
    energy_only = np.min((2 * j + 1) @ is_open)
    expected = 2 * heavy * kt * b**2
    assert abs(resolved / expected - 1) < 1e-3
    assert abs(energy_only / expected - 1) < 1e-3

    # One surface for all J and all energies: E >= 0 only, and all E
    j = np.arange(601)
    radii = np.linspace(4, 20, 801)
    v_eff = ((j * (j + 1.0) / (2 * MASS))[:, None] / radii**2
             - c / radii**n)
    pref = flux_prefactor(kt)
    k_pos = pref * np.min((2*j+1) @ np.exp(-np.maximum(v_eff, 0)/kt))
    k_all = pref * np.min((2*j+1) @ np.exp(-v_eff / kt))
    k_all_formula = (np.pi * mean_speed(kt)
                     * (n * c * np.e / (2 * kt)) ** (2 / n))
    assert abs(k_pos / k_formula * gamma(2 - 2 / n) - 1) < 1e-3
    assert abs(k_all / k_all_formula - 1) < 1e-3

    print(f"R* at E=kT = {barrier_radius(n, c, kt):.4f} a0")
    print(f"b_max at E=kT = {b:.4f} a0")
    print(f"sigma at E=kT = {np.pi * b**2:.3f} a0^2")
    print(f"largest captured J at E=kT = {j_last}")
    print(f"k, closed form = {k_formula:.6f} a0^3 Ry/hbar")
    print(f"k, J-resolved sum = {k_sum:.6f} a0^3 Ry/hbar")
    print(f"k, closed form = {k_formula * RATE_CM3:.4e} cm^3/s")
    print(f"exponent from J sums, 200-800 K = {slope:.5f}"
          f" (formula {0.5 - 2 / n:.5f})")
    print(f"J sum / closed form - 1 at 1 K = {100 * cold:.2f} %")
    print(f"one surface, E>=0: k/k_capture = {k_pos / k_formula:.4f}")
    print(f"one surface, all E: k/k_capture = {k_all / k_formula:.4f}")

# Atom + rigid rotor, isotropic -C/R^6: one surface per (E, total J)
# against capture decided separately in every channel (j, l).
# The 500-point radial grid slightly overstates the one-surface minimum:
# the converged excess over capture is 1.4 %, not 1.5 %.
rot_b, energy, c6 = 2e-5, 0.004, 100.0
rotor_j = np.arange(21)
orbital = np.arange(111)
radii = np.geomspace(4, 200, 500)
v_eff = ((orbital * (orbital + 1.0) / (2 * MASS))[:, None] / radii**2
         - c6 / radii**6)
kinetic = energy - rot_b * rotor_j * (rotor_j + 1)
is_open = kinetic[:, None, None] > v_eff[None, :, :]
always_open = is_open.all(axis=2)
one_surface, by_channel = 0, 0
for total_j in range(81):
    count = np.zeros(len(radii), dtype=int)
    passed = 0
    for jr in rotor_j:
        window = slice(abs(total_j - jr), total_j + jr + 1)
        count += is_open[jr, window].sum(axis=0)
        passed += int(always_open[jr, window].sum())
    one_surface += (2 * total_j + 1) * int(count.min())
    by_channel += (2 * total_j + 1) * passed
assert one_surface > by_channel > 0
print("--- rotor in isotropic potential, n = 6, C = 100 Ry a0^6")
print(f"rotor constant = {rot_b:.1e} Ry, total energy = {energy} Ry")
print(f"states, one surface per (E,J) = {one_surface}")
print(f"states, channel-by-channel capture = {by_channel}")
print(f"ratio = {one_surface / by_channel:.5f}")
print("tests ok")
```

It fails:

```
reduced mass = 10000 electron masses
kT at 300 K = 1.900087e-03 Ry
rate unit a0^3 Ry/hbar = 3.06308e-09 cm^3/s
n=2.5: b_max/(C/E)^(1/n), trajectories 1.2843, formula 1.2843
n=3.0: b_max/(C/E)^(1/n), trajectories 1.3747, formula 1.3747
n=4.0: b_max/(C/E)^(1/n), trajectories 1.4142, formula 1.4142
n=6.0: b_max/(C/E)^(1/n), trajectories 1.3747, formula 1.3747
--- n = 3, C = 1 Ry a0^3
Traceback (most recent call last):
  File "check.py", line 120, in <module>
    heights = barrier_heights(n, c, 300)
              ^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 79, in barrier_heights
    assert 0 < i < len(log_r) - 1
           ^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program's numerical search range, not in the physics. For n = 3 the centrifugal barrier moves inward as 1/[J(J+1)], and at J = 300 it lies near 0.17 a0, inside the smallest radius searched (0.37 a0), so the check that the maximum is interior stopped the program. The search now starts at 0.05 a0 with the same logarithmic spacing. No tested quantity, tolerance or case is changed.

Repair:

```diff
@@ -68,5 +68,5 @@
 def barrier_heights(n, c, j_top):
     """Highest point of the effective potential, found numerically."""
-    log_r = np.linspace(-1, 13, 1401)
+    log_r = np.linspace(-3, 13, 1601)   # radii from 0.05 a0 outward
     heights = [0.0]            # J = 0: the supremum is the asymptote
     for j in range(1, j_top + 1):
```

Output now:

```
reduced mass = 10000 electron masses
kT at 300 K = 1.900087e-03 Ry
rate unit a0^3 Ry/hbar = 3.06308e-09 cm^3/s
n=2.5: b_max/(C/E)^(1/n), trajectories 1.2843, formula 1.2843
n=3.0: b_max/(C/E)^(1/n), trajectories 1.3747, formula 1.3747
n=4.0: b_max/(C/E)^(1/n), trajectories 1.4142, formula 1.4142
n=6.0: b_max/(C/E)^(1/n), trajectories 1.3747, formula 1.3747
--- n = 3, C = 1 Ry a0^3
R* at E=kT = 6.4081 a0
b_max at E=kT = 11.0992 a0
sigma at E=kT = 387.022 a0^2
largest captured J at E=kT = 47
k, closed form = 0.339976 a0^3 Ry/hbar
k, J-resolved sum = 0.340031 a0^3 Ry/hbar
k, closed form = 1.0414e-09 cm^3/s
exponent from J sums, 200-800 K = -0.16672 (formula -0.16667)
J sum / closed form - 1 at 1 K = 0.11 %
one surface, E>=0: k/k_capture = 1.1201
one surface, all E: k/k_capture = 1.5126
--- n = 4, C = 10 Ry a0^4
R* at E=kT = 8.5174 a0
b_max at E=kT = 12.0454 a0
sigma at E=kT = 455.820 a0^2
largest captured J at E=kT = 52
k, closed form = 0.397384 a0^3 Ry/hbar
k, J-resolved sum = 0.397438 a0^3 Ry/hbar
k, closed form = 1.2172e-09 cm^3/s
exponent from J sums, 200-800 K = -0.00006 (formula 0.00000)
J sum / closed form - 1 at 1 K = 0.24 %
one surface, E>=0: k/k_capture = 1.1285
one surface, all E: k/k_capture = 1.3157
--- n = 6, C = 100 Ry a0^6
R* at E=kT = 6.8714 a0
b_max at E=kT = 8.4157 a0
sigma at E=kT = 222.498 a0^2
largest captured J at E=kT = 36
k, closed form = 0.197589 a0^3 Ry/hbar
k, J-resolved sum = 0.197644 a0^3 Ry/hbar
k, closed form = 6.0523e-10 cm^3/s
exponent from J sums, 200-800 K = 0.16651 (formula 0.16667)
J sum / closed form - 1 at 1 K = 1.23 %
one surface, E>=0: k/k_capture = 1.1080
one surface, all E: k/k_capture = 1.1802
--- rotor in isotropic potential, n = 6, C = 100 Ry a0^6
rotor constant = 2.0e-05 Ry, total energy = 0.004 Ry
states, one surface per (E,J) = 270981
states, channel-by-channel capture = 266936
ratio = 1.01515
tests ok
```
